# Converting a Dingle temperature of 1 K into a quantum lifetime: a numerical check

```python
"""
Result under test: tau_q = hbar / (2 pi k_B T_D).
T_D   : Dingle temperature, defined by the damping factor
        exp(-2 pi^2 k_B T_D / (hbar omega_c)) of the first quantum oscillation
tau_q : quantum lifetime; the occupation of a state decays as exp(-t/tau_q)
Gamma : half width at half maximum of a Lorentzian Landau level
omega_c = e B / m : cyclotron frequency
The tests go from decay in time to level width, to an explicit sum over
levels, to a Dingle plot, and recover T_D from its slope.
Sample values are rough typical ones for a modulation-doped GaAs well.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

hbar, k_B, e, m_e = const.hbar, const.k, const.e, const.m_e
mu_B = const.physical_constants["Bohr magneton"][0]
meV = 1e-3 * e
ps = 1e-12

# Inputs
T_D = 1.0                  # K
mass_ratio = 0.067
m = mass_ratio * m_e
density = 3e15             # m^-2
mobility = 100.0           # m^2/(V s)
well_width = 20e-9         # m
T_meas = 0.3               # K
B_ref, B_low, B_high = 0.5, 0.3, 0.8   # T
density_spread = 0.01      # relative standard deviation
g_factor = -0.44
gap = 1.5 * e              # J

tau_q = hbar / (2 * np.pi * k_B * T_D)


def cyclotron_energy(B):
    return hbar * e * B / m


# Width of the spectral line, from the decaying amplitude exp(-t/(2 tau_q)).
# Time is in units of tau_q and energy in units of hbar/tau_q.
def spectral_line(x):
    return quad(lambda u: np.exp(-u / 2) * np.cos(x * u), 0, 80,
                limit=300)[0]


x_half = brentq(lambda x: spectral_line(x) - spectral_line(0) / 2, 0.1, 2)
Gamma = x_half * hbar / tau_q
assert abs(Gamma / (np.pi * k_B * T_D) - 1) < 1e-7


# Harmonics of the density of states, from an explicit sum over levels
def level_harmonic(B, order=1, shift=0.0):
    """Signed cosine amplitude; energies in units of hbar omega_c."""
    width = Gamma / cyclotron_energy(B)
    energy = np.arange(64) / 64
    levels = np.arange(-4000, 4000) + 0.5 + shift
    dos = (width / np.pi / ((energy[:, None] - levels)**2
                            + width**2)).sum(axis=1)
    return 2 * np.mean(dos * np.cos(2 * np.pi * order * energy))


omega_tau = e * B_ref / m * tau_q
damping = np.exp(-np.pi / omega_tau)
first = level_harmonic(B_ref, 1)
second = level_harmonic(B_ref, 2)
assert abs(first / (-2 * damping) - 1) < 1e-5
assert abs(second / (2 * damping**2) - 1) < 1e-4

# Dingle plot: slope of ln(amplitude) against 1/B returns T_D and tau_q
fields = np.linspace(B_low, B_high, 6)
log_amp = np.log([abs(level_harmonic(B)) for B in fields])
slope, intercept = np.polyfit(1 / fields, log_amp, 1)
T_D_plot = -slope * hbar * e / (2 * np.pi**2 * k_B * m)
tau_plot = -np.pi * m / (e * slope)
assert abs(T_D_plot - T_D) < 1e-4
assert abs(tau_plot / tau_q - 1) < 1e-4
assert abs(intercept - np.log(2)) < 1e-4


# Thermal factor, from the average over the derivative of the Fermi function
def thermal_average(T, B, order=1):
    phase = 2 * np.pi * order * k_B * T / cyclotron_energy(B)
    return 2 * quad(lambda u: np.cos(phase * u) / (4 * np.cosh(u / 2)**2),
                    0, 60, limit=300, epsabs=1e-12)[0]


for T in (T_meas, 1.0, 3.0):
    X = 2 * np.pi**2 * k_B * T / cyclotron_energy(B_ref)
    assert abs(thermal_average(T, B_ref) / (X / np.sinh(X)) - 1) < 1e-6

# One more kelvin of real temperature, prefactor T removed, costs the same
# factor as T_D = 1 K; the remainder is of order exp(-2X) at 3 K
kelvin_cost = (thermal_average(4.0, B_ref) / 4.0) / (
    thermal_average(3.0, B_ref) / 3.0)
assert abs(kelvin_cost / (abs(first) / 2) - 1) < 1e-4
# The complete factors at T = T_D = 1 K differ
thermal_1K = thermal_average(1.0, B_ref)
assert thermal_1K > 2 * damping


# Neglected effects: an extra factor F(B) changes the slope between two fields
def added_T_D(factor):
    extra_slope = np.log(factor(B_high) / factor(B_low)) / (
        1 / B_low - 1 / B_high)
    return extra_slope * hbar * e / (2 * np.pi**2 * k_B * m)


T_D_thermal = T_D + added_T_D(lambda B: thermal_average(T_meas, B))

E_F = np.pi * hbar**2 * density / m


def spread_factor(B):
    """Average of the oscillation over a Gaussian spread of density."""
    z = np.linspace(-8, 8, 8001)
    weight = np.exp(-z**2 / 2)
    weight /= weight.sum()
    local_density = density * (1 + density_spread * z)
    local_E_F = np.pi * hbar**2 * local_density / m
    phase = 2 * np.pi * local_E_F / cyclotron_energy(B)
    return abs(np.sum(weight * np.exp(1j * phase)))


for B in (B_low, B_ref, B_high):
    sigma_phase = 2 * np.pi * density_spread * E_F / cyclotron_energy(B)
    assert abs(spread_factor(B) / np.exp(-sigma_phase**2 / 2) - 1) < 1e-6
T_D_spread = T_D + added_T_D(spread_factor)
tau_spread = hbar / (2 * np.pi * k_B * T_D_spread)
assert T_D_spread > T_D_thermal > T_D

harmonic_ratio = abs(second / first) * (
    thermal_average(T_meas, B_ref, 2) / thermal_average(T_meas, B_ref, 1))

half_split = g_factor * mu_B * B_ref / (2 * cyclotron_energy(B_ref))
spin_factor = (level_harmonic(B_ref, 1, half_split)
               + level_harmonic(B_ref, 1, -half_split)) / (2 * first)
assert abs(spin_factor - np.cos(np.pi * g_factor * mass_ratio / 2)) < 1e-5

# Two-band dispersion E(1 + alpha E) = hbar^2 k^2/(2m), hard-wall well
alpha = (1 - mass_ratio)**2 / gap
k_z = np.pi / well_width
k_F = np.sqrt(2 * np.pi * density)


def band_energy(k):
    parabolic = hbar**2 * (k**2 + k_z**2) / (2 * m)
    return (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)


dk = 1e-3 * k_F
velocity = (band_energy(k_F + dk) - band_energy(k_F - dk)) / (2 * dk * hbar)
mass_increase = hbar * k_F / velocity / m - 1
assert abs(mass_increase - 2 * alpha * band_energy(k_F)) < 1e-5
subband_gap = 3 * (hbar * k_z)**2 / (2 * m)
assert subband_gap > E_F

# Transport lifetime and common slips
tau_tr = m * mobility / e
T_D_wrong = hbar / (2 * np.pi * k_B * tau_tr)
tau_no_2pi = hbar / (k_B * T_D)
tau_no_pi = hbar / (2 * k_B * T_D)
assert 1.15 * ps < tau_q < 1.25 * ps

print("INPUTS (sample values rough, GaAs well)")
print(f"Dingle temperature            = {T_D:.1f} K")
print(f"hbar                          = {hbar:.5e} J s")
print(f"k_B                           = {k_B:.5e} J/K")
print(f"mass / electron mass          = {mass_ratio:.3f}")
print(f"sheet density                 = {density * 1e-4:.1e} cm^-2")
print(f"mobility                      = {mobility * 1e4:.1e} cm2/Vs")
print(f"well width                    = {well_width * 1e9:.0f} nm")
print(f"measurement temperature       = {T_meas:.1f} K")
print(f"reference field               = {B_ref:.1f} T")
print(f"field window                  = {B_low:.1f} to {B_high:.1f} T")
print(f"relative density spread       = {100 * density_spread:.1f} %")
print(f"g factor                      = {g_factor:.2f}")
print(f"band gap                      = {gap / e:.1f} eV")
print("MAIN RESULT")
print(f"quantum lifetime              = {tau_q:.4e} s")
print(f"quantum lifetime              = {tau_q / ps:.3f} ps")
print(f"half width Gamma              = {Gamma / meV:.4f} meV")
print(f"full width 2 Gamma            = {2 * Gamma / meV:.4f} meV")
print(f"half width * tau_q / hbar     = {x_half:.6f}")
print("AT THE REFERENCE FIELD")
print(f"cyclotron energy              = "
      f"{cyclotron_energy(B_ref) / meV:.4f} meV")
print(f"omega_c tau_q                 = {omega_tau:.3f}")
print(f"damping factor, formula       = {damping:.5f}")
print(f"damping factor, level sum     = {abs(first) / 2:.5f}")
print(f"cost of 1 K more (3 to 4 K)   = {kelvin_cost:.5f}")
print(f"full thermal factor at 1 K    = {thermal_1K:.4f}")
print("DINGLE PLOT FROM LEVEL SUM")
print(f"slope of ln(amplitude)        = {slope:.4f} T")
print(f"exp(intercept)                = {np.exp(intercept):.4f}")
print(f"recovered T_D                 = {T_D_plot:.5f} K")
print(f"recovered tau_q               = {tau_plot / ps:.3f} ps")
print("SLIPS AND TRANSPORT TIME")
print(f"lifetime if 2 pi dropped      = {tau_no_2pi / ps:.2f} ps")
print(f"lifetime if Gamma = k_B T_D   = {tau_no_pi / ps:.2f} ps")
print(f"transport lifetime            = {tau_tr / ps:.1f} ps")
print(f"transport / quantum lifetime  = {tau_tr / tau_q:.1f}")
print(f"T_D if transport time used    = {T_D_wrong:.4f} K")
print("NEGLECTED EFFECTS")
print(f"thermal factor at T_meas      = "
      f"{thermal_average(T_meas, B_ref):.4f}")
print(f"T_D, thermal factor ignored   = {T_D_thermal:.3f} K")
print(f"Fermi energy                  = {E_F / meV:.2f} meV")
print(f"Fermi / cyclotron energy      = {E_F / cyclotron_energy(B_ref):.1f}")
print(f"density-spread factor         = {spread_factor(B_ref):.4f}")
print(f"T_D, density spread ignored   = {T_D_spread:.3f} K")
print(f"lifetime read from that T_D   = {tau_spread / ps:.3f} ps")
print(f"second / first harmonic       = {harmonic_ratio:.4f}")
print(f"spin-splitting factor         = {spin_factor:.5f}")
print(f"nonparabolic mass increase    = {100 * mass_increase:.2f} %")
print(f"second subband above first    = {subband_gap / meV:.1f} meV")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (sample values rough, GaAs well)
Dingle temperature            = 1.0 K
hbar                          = 1.05457e-34 J s
k_B                           = 1.38065e-23 J/K
mass / electron mass          = 0.067
sheet density                 = 3.0e+11 cm^-2
mobility                      = 1.0e+06 cm2/Vs
well width                    = 20 nm
measurement temperature       = 0.3 K
reference field               = 0.5 T
field window                  = 0.3 to 0.8 T
relative density spread       = 1.0 %
g factor                      = -0.44
band gap                      = 1.5 eV
MAIN RESULT
quantum lifetime              = 1.2157e-12 s
quantum lifetime              = 1.216 ps
half width Gamma              = 0.2707 meV
full width 2 Gamma            = 0.5414 meV
half width * tau_q / hbar     = 0.500000
AT THE REFERENCE FIELD
cyclotron energy              = 0.8639 meV
omega_c tau_q                 = 1.596
damping factor, formula       = 0.13961
damping factor, level sum     = 0.13961
cost of 1 K more (3 to 4 K)   = 0.13961
full thermal factor at 1 K    = 0.5607
DINGLE PLOT FROM LEVEL SUM
slope of ln(amplitude)        = -0.9844 T
exp(intercept)                = 2.0000
recovered T_D                 = 1.00000 K
recovered tau_q               = 1.216 ps
SLIPS AND TRANSPORT TIME
lifetime if 2 pi dropped      = 7.64 ps
lifetime if Gamma = k_B T_D   = 3.82 ps
transport lifetime            = 38.1 ps
transport / quantum lifetime  = 31.3
T_D if transport time used    = 0.0319 K
NEGLECTED EFFECTS
thermal factor at T_meas      = 0.9441
T_D, thermal factor ignored   = 1.065 K
Fermi energy                  = 10.72 meV
Fermi / cyclotron energy      = 12.4
density-spread factor         = 0.7380
T_D, density spread ignored   = 1.354 K
lifetime read from that T_D   = 0.898 ps
second / first harmonic       = 0.1184
spin-splitting factor         = 0.99893
nonparabolic mass increase    = 2.83 %
second subband above first    = 42.1 meV
done: every assertion held
```
